Dear colleague,

Here is the hole mobility that non-polar optical phonons set in p-type diamond at your temperature, as a problem with its solution.

## Problem

Find the low-field drift mobility $\mu$ at 500 K, and compare it with its low-temperature law.

| Quantity | Value | Origin |
|---|---|---|
| optical wavenumber $\tilde\nu$ | 1332 cm⁻¹ | compiled value, arXiv:cond-mat/0412643 |
| hole mass $m$ | 0.8 $m_e$ | assumed |
| mass density $\rho$ | 3.5 g/cm³ | assumed |
| coupling constant $D$ | 4 × 10⁹ eV/cm | assumed |

The model has one isotropic parabolic band, non-degenerate holes, and one dispersionless phonon mode in equilibrium, with $\hbar\omega=hc\tilde\nu=k_B\theta$ independent of temperature. No other scattering acts. Hole energy $E$ is counted from the band edge into the band, and $e>0$.

## Solution

**Scattering rate.** In a crystal of volume $V$, $D$ is defined by the squared matrix element $\hbar D^2/(2\rho V\omega)$, times $n$ for absorption or $n+1$ for emission, where $n=1/(\exp x-1)$ and $x=\theta/T$. Spin is conserved, so the final states have density $g(E)=(2m)^{3/2}\sqrt E/(4\pi^2\hbar^3)$ per volume. With $y=E/k_B\theta$, the golden rule gives

$$\frac1\tau=\frac{1}{\tau_0}\left[n\sqrt{y+1}+(n+1)\,\mathrm{Re}\sqrt{y-1}\right],\qquad \tau_0=\frac{\sqrt2\,\pi\rho\hbar^2\sqrt{k_B\theta}}{m^{3/2}D^2}.$$

The real part removes emission for $y<1$.

**Boltzmann equation.** The matrix element does not depend on direction, so scattering into a state cancels for the part of the distribution that is odd in velocity. That part therefore relaxes with $\tau$. In a field $F$ it is $eFv\tau\cos\vartheta\,f_0/(k_BT)$, where $\vartheta$ is the angle between velocity and field and $f_0\propto\exp(-E/k_BT)$. Averaging the velocity along the field gives

$$\mu=\frac{4e}{3\sqrt\pi\,m\,(k_BT)^{5/2}}\int_0^\infty \tau E^{3/2}\exp(-E/k_BT)\,dE.$$

Since $n+1=n\exp x$, inserting $\tau$ yields

$$\mu=\frac{4\sqrt{2\pi}\,e\hbar^2\rho\sqrt{k_B\theta}}{3m^{5/2}D^2}\,x^{5/2}(\exp x-1)\,J,$$

$$J=\int_0^\infty\frac{y^{3/2}\exp(-xy)\,dy}{\sqrt{y+1}+\exp(x)\,\mathrm{Re}\sqrt{y-1}}.$$

**Limits.** For $T\ll\theta$ the weight gathers at small $y$, where the denominator tends to 1, so $J\to\tfrac{3\sqrt\pi}{4}x^{-5/2}$ and

$$\mu\to\mu_{\rm low}=\frac{e\tau_0}{m}\exp(\theta/T).$$

For $T\gg\theta$ large $y$ dominates and the denominator tends to $2\sqrt y$. Then $J\to1/(2x^2)$ and

$$\mu\to\frac{2}{3\sqrt\pi}\,\frac{e\tau_0}{m}\left(\frac{\theta}{T}\right)^{3/2}.$$

**Numbers.**

- Phonon: $k_B\theta$ = 165 meV, $\theta$ = 1916 K, $x$ = 3.83.
- Time scale: $\tau_0$ = 11.0 fs, hence $e\tau_0/m$ = 24.2 cm²/(V s).
- Integral: $J$ = 0.0318.
- Mobility: **$\mu$ = 753 cm²/(V s)**.
- Low-temperature law: $\mu_{\rm low}$ = 1120 cm²/(V s), which is 1.49 times $\mu$.

The denominator in $J$ is at least 1 and $\exp x-1<\exp x$, so $\mu_{\rm low}$ exceeds $\mu$ at every temperature in this model. If you fit $D$ at 500 K with the low-temperature law instead of the integral, the same mobility gives a $D$ that is too large by the factor $\sqrt{\mu_{\rm low}/\mu}$ = 1.22, because $\mu\propto D^{-2}$.